# McLean interface occupancy from the configurational free energy of finitely many sites: verification in Python

```python
"""McLean occupancy of an interface with a finite number of sites.

Result under test: theta/(1-theta) = r,  r = x/(1-x) * exp(-dg/kT)
  theta : fraction of interface sites held by dopants
  x     : dopant site fraction in the bulk
  dg    : free energy of a dopant at the interface minus in the bulk,
          configurational entropy excluded (negative = attraction)
The interface has N sites; the bulk reservoir has M sites.
Omega(n) is the interface free energy minus mu*n for n dopants.
Energies are in eV, lengths in cm unless a label says otherwise.
"""
import itertools
import math

import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.optimize import brentq
from scipy.special import gammaln

K_EV = Boltzmann / elementary_charge


def log_binomial(total, chosen):
    return gammaln(total + 1) - gammaln(chosen + 1) - gammaln(total - chosen + 1)


def site_ratio(x, dg, kT):
    return x / (1 - x) * math.exp(-dg / kT)


def mclean(x, dg, kT):
    r = site_ratio(x, dg, kT)
    return r / (1 + r)


def mean_from_log_weights(n, log_w):
    w = np.exp(log_w - log_w.max())
    return float(np.sum(n * w) / np.sum(w))


# Model parameters
site_density = 5e14      # interface sites per cm^2
host_density = 5e22      # bulk sites per cm^3
dopant_density = 1e20    # dopants per cm^3
dg = -0.40               # eV
T = 800.0                # K
side_nm = 10.0           # edge of the square contact

kT = K_EV * T
x = dopant_density / host_density
r = site_ratio(x, dg, kT)
theta = mclean(x, dg, kT)
area = (side_nm * 1e-7) ** 2
N = round(site_density * area)

# Bulk chemical potential: F(D) - F(D-1), one dopant added to a finite crystal
for M_test in (10_000, 100_000):
    D_test = round(x * M_test)
    mu_difference = -kT * (log_binomial(M_test, D_test)
                           - log_binomial(M_test, D_test - 1))
    mu_formula = kT * math.log(x / (1 - x))
    assert abs(mu_difference - mu_formula) < 2 * kT / M_test

# Discrete minimum of Omega found by scanning every n
for N_test in (1, 2, 7, 50, 500):
    for r_test in (0.05, r, 3.7):
        n_test = np.arange(N_test + 1)
        omega_test = -n_test * math.log(r_test) - log_binomial(N_test, n_test)
        theta_test = r_test / (1 + r_test)
        n_min = int(np.argmin(omega_test))
        assert n_min == math.floor((N_test + 1) * theta_test)
        assert abs(n_min - N_test * theta_test) <= 1

# Thermal mean and variance from all arrangements of a small interface
N_small = 10
energy_minus_mu = dg - kT * math.log(x / (1 - x))
counts = np.array([sum(s) for s in itertools.product((0, 1), repeat=N_small)])
weights = np.exp(-counts * energy_minus_mu / kT)
weights /= weights.sum()
mean_small = float(np.sum(weights * counts))
var_small = float(np.sum(weights * (counts - mean_small) ** 2))
assert abs(mean_small - N_small * theta) < 1e-10
assert abs(var_small - N_small * theta * (1 - theta)) < 1e-10

# Free-energy well of the contact and its curvature
n = np.arange(N + 1)
omega = n * energy_minus_mu - kT * log_binomial(N, n)
n_star = int(np.argmin(omega))
curvature = omega[n_star + 1] - 2 * omega[n_star] + omega[n_star - 1]
curvature_formula = kT / (N * theta * (1 - theta))
# lattice differences differ from derivatives by relative terms of order
# 1/n_star and 1/(N - n_star); away from saturation the bound below suffices
assert abs(curvature / curvature_formula - 1) < 2 / n_star
sd = math.sqrt(N * theta * (1 - theta))

# Without site exclusion: independent particles with classical weight N^n/n!
n_free = np.arange(3001)
mean_free = mean_from_log_weights(
    n_free, n_free * math.log(N * r) - gammaln(n_free + 1))
assert abs(mean_free / N - r) < 1e-8

# Closed system: finite bulk layer, fixed total number of dopants
closed_rows = []
for thickness_um in (0.1, 1.0, 10.0):
    M = round(host_density * area * thickness_um * 1e-4)
    D = round(x * (M + N))
    log_w = log_binomial(N, n) + log_binomial(M, D - n) - n * dg / kT
    theta_sum = mean_from_log_weights(n, log_w) / N

    def imbalance(t):
        return t - mclean(x - N / M * (t - x), dg, kT)

    theta_balance = brentq(imbalance, 0.0, 1.0)
    shift = -theta * (1 - theta) * (theta - x) * N / (M * x * (1 - x))
    # number fluctuations in the bulk enter at relative order 1/D
    assert abs(theta_sum - theta_balance) < 1 / D
    closed_rows.append((thickness_um, M, D, theta_sum, theta_balance, shift))
# the first-order shift must hold for the thickest layer
last = closed_rows[-1]
assert abs((last[3] - theta) / last[5] - 1) < 0.02

print(f"interface site density       = {site_density:.2e} cm^-2")
print(f"host site density            = {host_density:.2e} cm^-3")
print(f"bulk dopant density          = {dopant_density:.2e} cm^-3")
print(f"segregation free energy dg   = {dg:.2f} eV")
print(f"temperature                  = {T:.0f} K")
print(f"thermal energy kT            = {kT:.5f} eV")
print(f"bulk site fraction x         = {x:.4f}")
print(f"bulk ratio x/(1-x)           = {x / (1 - x):.6f}")
print(f"Boltzmann factor exp(-dg/kT) = {math.exp(-dg / kT):.1f}")
print(f"ratio r = theta/(1-theta)    = {r:.4f}")
print(f"McLean occupancy theta       = {theta:.4f}")
print(f"segregated dopants           = {theta * site_density:.3e} cm^-2")
print(f"mean per site, no exclusion  = {mean_free / N:.4f}")
print(f"contact edge                 = {side_nm:.0f} nm")
print(f"sites in contact N           = {N}")
print(f"(N+1)*theta                  = {(N + 1) * theta:.2f}")
print(f"n at minimum of Omega        = {n_star}")
print(f"thermal mean N*theta         = {N * theta:.2f}")
print(f"standard deviation of n      = {sd:.2f}")
print(f"curvature, differences       = {curvature:.4e} eV")
print(f"curvature, formula           = {curvature_formula:.4e} eV")
for n_show in (0, 100, n_star, 300, N):
    print(f"Omega({n_show}) = {omega[n_show]:.3f} eV")
print("Finite bulk layer, closed system:")
for thick, M, D, t_sum, t_bal, shift in closed_rows:
    print(f"layer {thick:.1f} um: bulk sites M = {M}, all dopants = {D}")
    print(f"  theta, exact sum = {t_sum:.5f}; mass balance = {t_bal:.5f}")
    print(f"  shift, exact sum = {t_sum - theta:.5f}; "
          f"first order = {shift:.5f}")
    print(f"  share of dopants at interface = {100 * N * t_sum / D:.2f} %")
print("Fixed x and dg, ideal reservoir:")
for T_show in (700, 800, 900, 1000):
    print(f"theta at {T_show} K = {mclean(x, dg, K_EV * T_show):.4f}")
print("all tests passed")
```

Running it gives:

```
interface site density       = 5.00e+14 cm^-2
host site density            = 5.00e+22 cm^-3
bulk dopant density          = 1.00e+20 cm^-3
segregation free energy dg   = -0.40 eV
temperature                  = 800 K
thermal energy kT            = 0.06894 eV
bulk site fraction x         = 0.0020
bulk ratio x/(1-x)           = 0.002004
Boltzmann factor exp(-dg/kT) = 331.0
ratio r = theta/(1-theta)    = 0.6634
McLean occupancy theta       = 0.3988
segregated dopants           = 1.994e+14 cm^-2
mean per site, no exclusion  = 0.6634
contact edge                 = 10 nm
sites in contact N           = 500
(N+1)*theta                  = 199.81
n at minimum of Omega        = 199
thermal mean N*theta         = 199.41
standard deviation of n      = 10.95
curvature, differences       = 5.7421e-04 eV
curvature, formula           = 5.7505e-04 eV
Omega(0) = 0.000 eV
Omega(100) = -14.205 eV
Omega(199) = -17.312 eV
Omega(300) = -14.483 eV
Omega(500) = 14.144 eV
Finite bulk layer, closed system:
layer 0.1 um: bulk sites M = 500000, all dopants = 1001
  theta, exact sum = 0.35352; mass balance = 0.35344
  shift, exact sum = -0.04531; first order = -0.04767
  share of dopants at interface = 17.66 %
layer 1.0 um: bulk sites M = 5000000, all dopants = 10001
  theta, exact sum = 0.39409; mass balance = 0.39408
  shift, exact sum = -0.00474; first order = -0.00477
  share of dopants at interface = 1.97 %
layer 10.0 um: bulk sites M = 50000000, all dopants = 100001
  theta, exact sum = 0.39835; mass balance = 0.39835
  shift, exact sum = -0.00048; first order = -0.00048
  share of dopants at interface = 0.20 %
Fixed x and dg, ideal reservoir:
theta at 700 K = 0.6031
theta at 800 K = 0.3988
theta at 900 K = 0.2583
theta at 1000 K = 0.1721
all tests passed
```
